# How Weak Coherent Feedback Changes the Intrinsic Linewidth of a Semiconductor Laser

## A laser listening to its own past

Take a laser of steady amplitude whose frequency does not depend on its gain. A weak echo of its light returns after a delay $\tau$ and adds to the field at a rate $\kappa$. Let the echo return in phase when the laser is undisturbed, and let $\phi(t)$ be the phase error caused by spontaneous emission, which changes only a little during one delay.

The echo carries the old phase $\phi(t-\tau)$ and pulls the present phase towards it:

$$
\dot\phi(t)=-\kappa[\phi(t)-\phi(t-\tau)]+F_\phi(t),
$$

where $F_\phi$ is the random phase kick per unit time. For changes slow compared with $\tau$, the difference in the bracket is $\tau\dot\phi$, so

$$
(1+\kappa\tau)\dot\phi=F_\phi .
$$

Slow frequency noise is divided by $1+\kappa\tau$ in amplitude and by $(1+\kappa\tau)^2$ in power. The linewidth is set by this power and is divided by the same square. If the echo returns in antiphase, $\kappa$ changes sign and, as long as $\kappa\tau<1$, the line broadens.

In a semiconductor laser the gain also shifts the frequency, and the echo may have any phase. The result is then

$$
\Delta\nu=\frac{\Delta\nu_0}{[1+C\cos(\omega\tau+\arctan\alpha)]^2},
\qquad C=\kappa\tau\sqrt{1+\alpha^2}.
$$

Here $\Delta\nu_0$ is the linewidth without the echo, $\alpha$ is the linewidth enhancement factor, and $\omega$ is the angular frequency with the echo present. Any reflection phase is included in $\omega\tau$.

## The feedback rate

The carrier wave is written $e^{+i\omega t}$, so a delay $\tau$ multiplies it by $e^{-i\omega\tau}$. Let the laser facet be lossless, with field reflectivity $r_2>0$ from inside and $-r_2$ from outside. Let $r_{\rm ext}$ be the field ratio for one trip to the distant reflector and back into the laser mode, all losses included. With $x=r_{\rm ext}e^{-i\omega\tau}$, the sum of the direct reflection and all echoes is

$$
r_{\rm eff}=r_2+(1-r_2^2)(x-r_2x^2+\cdots)=\frac{r_2+x}{1+r_2x}.
$$

The factor $1-r_2^2$ comes from crossing the facet twice. For small $x$,

$$
\ln\frac{r_{\rm eff}}{r_2}\simeq\frac{1-r_2^2}{r_2}\,x .
$$

This is the extra logarithmic change of the field in one laser round trip, which lasts $\tau_L$. Dividing by $\tau_L$ gives the rate $\kappa e^{-i\omega\tau}$, with

$$
\kappa=\frac{(1-r_2^2)\,r_{\rm ext}}{r_2\tau_L}.
$$

## Amplitude and phase equations

Let $\omega_0$ be the frequency of the solitary laser and write the full field as $E(t)e^{i\omega_0t}$, with $|E|^2=S$ the photon number. Let $G$ be the gain rate for photons, $\tau_p$ the photon lifetime, and $g=G-1/\tau_p$. Then

$$
\dot E=\tfrac12(1+i\alpha)gE+\kappa e^{-i\omega_0\tau}E(t-\tau)+F(t).
$$

The factor one half appears because $g$ is a rate for power, not field. With this sign, additional carriers raise the optical frequency for $\alpha>0$. The spontaneous emission noise is white and isotropic in the complex plane:

$$
\langle F(t)F^*(t')\rangle=R\,\delta(t-t'),\qquad
\langle F(t)F(t')\rangle=0,
$$

where $R$ is the spontaneous emission rate into the mode.

Set $\ln E=a+i\phi$. For white noise, the change of a logarithm may contain a second-order term, here $-(dE)^2/(2E^2)$. Its average vanishes because $\langle FF\rangle=0$, so no extra drift appears. Write $F/E=F_a+iF_\phi$. The total strength $R/S$ is shared equally by the two independent parts, so each has strength $R/(2S)$. In this factor $S$ is replaced by its mean, which requires small intensity fluctuations.

Define $\Theta=\omega_0\tau+\phi(t)-\phi(t-\tau)$ and $\rho=e^{a(t-\tau)-a(t)}$. Dividing the echo term by $E$ gives $\kappa\rho e^{-i\Theta}$. The real and imaginary parts of the field equation are therefore

$$
\dot a=\tfrac12g+\kappa\rho\cos\Theta+F_a,
$$

$$
\dot\phi=\tfrac12\alpha g-\kappa\rho\sin\Theta+F_\phi .
$$

The gain follows the carrier number $N$:

$$
\dot N=J-\frac{N}{\tau_c}-GS+F_N,\qquad G=G_N(N-N_{\rm tr}).
$$

Here $J$ is the pumping rate, $\tau_c$ the carrier lifetime, $G_N$ the gain slope, $N_{\rm tr}$ the transparency number and $F_N$ the carrier noise. This equation keeps the amplitude near a fixed value: more photons consume more carriers and lower the gain.

## Removing the gain

Multiply the amplitude equation by $\alpha$ and subtract it from the phase equation. The terms $\alpha g/2$ cancel:

$$
\dot\phi-\alpha\dot a=-\kappa\rho(\sin\Theta+\alpha\cos\Theta)+F_\phi-\alpha F_a .
$$

Let $\beta=\arctan\alpha$. Then $\cos\beta=1/\sqrt{1+\alpha^2}$ and $\sin\beta=\alpha/\sqrt{1+\alpha^2}$, so

$$
\sin\Theta+\alpha\cos\Theta=\sqrt{1+\alpha^2}\,\sin(\Theta+\beta).
$$

With $K=\kappa\sqrt{1+\alpha^2}$ and $F_e=F_\phi-\alpha F_a$,

$$
\dot\phi-\alpha\dot a=-K\rho\sin(\Theta+\beta)+F_e .
$$

Carrier noise has disappeared from this equation, because it acts on the field through $g$. It can still shake $a$, but to first order in small amplitude changes this adds only a bounded phase error, as shown below.

## The operating frequency

Without noise, a steady mode has constant $a$ and $\phi=(\omega-\omega_0)t$. Hence $\rho=1$ and $\Theta=\omega\tau$. Writing $\psi=\omega\tau+\beta$,

$$
\omega=\omega_0-K\sin\psi .
$$

The amplitude equation fixes the gain at $g=-2\kappa\cos\omega\tau$. Solve the frequency equation for $\omega_0$ and differentiate at fixed $\tau$:

$$
\frac{d\omega_0}{d\omega}=1+K\tau\cos\psi=1+C\cos\psi .
$$

A slow disturbance of the solitary frequency therefore moves the actual frequency by that disturbance divided by $1+C\cos\psi$.

The role of $\alpha$ can be seen in the expansion

$$
C\cos\psi=\kappa\tau(\cos\omega\tau-\alpha\sin\omega\tau).
$$

The first term is the direct pull of the echo on the phase. The second arises because a frequency change also alters how strongly the echo supports the amplitude. The gain must compensate, and this change of gain shifts the frequency.

## Phase diffusion

Let $\delta a$ and $\delta\phi$ be departures from the steady mode. The phase departure may grow large, but $\delta a$ and the change of $\delta\phi$ over one delay are taken as small. To first order,

$$
\delta\rho=\delta a(t-\tau)-\delta a(t),\qquad
\delta\Theta=\delta\phi(t)-\delta\phi(t-\tau).
$$

The combined equation becomes

$$
\delta\dot\phi-\alpha\delta\dot a=-K\sin\psi\,\delta\rho-K\cos\psi\,\delta\Theta+F_e .
$$

Integrate from $0$ to a long time $T$. Shifting the variable in the delayed part gives

$$
\int_0^T\delta\Theta\,dt=\int_{T-\tau}^{T}\delta\phi\,dt-\int_{-\tau}^{0}\delta\phi\,dt
=\tau[\delta\phi(T)-\delta\phi(0)]+B_\phi .
$$

The remainder is

$$
B_\phi=\int_{T-\tau}^{T}[\delta\phi(t)-\delta\phi(T)]dt-\int_{-\tau}^{0}[\delta\phi(t)-\delta\phi(0)]dt .
$$

It contains phase changes within single delays, so its variance does not grow with $T$ on a stable mode. Similarly,

$$
\int_0^T\delta\rho\,dt=\int_{-\tau}^{0}\delta a\,dt-\int_{T-\tau}^{T}\delta a\,dt
$$

has bounded variance, as does $\alpha[\delta a(T)-\delta a(0)]$. Collecting these remainders in $B$,

$$
(1+C\cos\psi)[\delta\phi(T)-\delta\phi(0)]=\int_0^TF_e\,dt+B .
$$

Since $F_a$ and $F_\phi$ are independent, the noise integral has variance

$$
\left\langle\left(\int_0^TF_e\,dt\right)^2\right\rangle=\frac{R}{2S}(1+\alpha^2)T .
$$

The variance of $B$ is bounded, and its correlation with the integral grows no faster than $\sqrt T$. At long times the phase variance is therefore $DT$, with

$$
D=\frac{D_0}{(1+C\cos\psi)^2},\qquad D_0=\frac{R(1+\alpha^2)}{2S}.
$$

Here $R$ and $S$ are held at their solitary values, which requires the echo to change the threshold gain very little.

## From diffusion to linewidth

In the linear model the phase change is Gaussian. Neglecting intensity noise and the bounded phase terms, the normalized field correlation is

$$
\langle e^{i[\delta\phi(t)-\delta\phi(0)]}\rangle=e^{-D|t|/2}.
$$

Its Fourier transform, at offset $f$ from the line centre, is

$$
\int_{-\infty}^{\infty}e^{-D|t|/2}e^{-2\pi ift}dt=\frac{D}{(D/2)^2+(2\pi f)^2}.
$$

This falls to half its peak at $2\pi f=D/2$. The full width at half maximum is thus $\Delta\nu=D/(2\pi)$. Without feedback,

$$
\Delta\nu_0=\frac{R(1+\alpha^2)}{4\pi S},
$$

and inserting $D$ gives the stated law.

The diffusion must be established before the field loses its phase memory. This requires $D_0\tau=2\pi\Delta\nu_0\tau\ll1$, and also $D\tau\ll1$ where feedback broadens the line. Where $1+C\cos\psi$ is small, the phase settles slowly and the stronger condition $D\tau\ll1+C\cos\psi$ is needed. The next section shows why.

## Limits and stability

At $\cos\psi=1$ the line is narrowest, with factor $1/(1+C)^2$. For $C<1$ this cannot reach a reduction by four. At $\cos\psi=0$ the width is unchanged, although the frequency pull has its largest size, $K$. At $\cos\psi=-1$ the factor is $1/(1-C)^2$ and grows rapidly as $C$ approaches one.

For $C<1$, $d\omega_0/d\omega$ is positive, so each $\omega_0$ belongs to one $\omega$. For $C>1$ the relation folds and several modes can share one $\omega_0$. The formula must not be used where its bracket is negative. To see why, keep the phase alone and try $\delta\phi\propto e^{st}$:

$$
h(s)=s+K\cos\psi\,(1-e^{-s\tau})=0 .
$$

Near $s=0$, $h\simeq s(1+C\cos\psi)$ is negative for small positive $s$ when the bracket is negative. At large $s$ it is positive. A positive root lies between, and the disturbance grows. If the bracket is small and positive, the next term of the expansion gives a root $s\simeq-2(1+C\cos\psi)/\tau$. This disturbance dies away, but over a time much longer than $\tau$. A positive bracket does not by itself guarantee stability, since the exchange of energy between photons and carriers can also start to oscillate.

The same phase-only model shows the limit in noise frequency. At angular noise frequency $\Omega$,

$$
\delta\dot\phi_\Omega=\frac{F_{e,\Omega}}{1+C\cos\psi\,(1-e^{-i\Omega\tau})/(i\Omega\tau)} .
$$

When $\Omega\tau$ is small compared with both 1 and $1+C\cos\psi$, the denominator is close to $1+C\cos\psi$. At $\Omega=2\pi/\tau$ the echo repeats the present fluctuation and gives no correction. A narrower line does not mean that fast frequency noise is equally reduced.

## An echo of uncontrolled phase

Suppose $C<1$ and the bare phase $\omega_0\tau$ drifts slowly and uniformly over a full turn, with $C$ held fixed. From $\omega_0\tau+\beta=\psi+C\sin\psi$, equal steps of bare phase have weight $(1+C\cos\psi)d\psi$. One power of the bracket cancels, and the mean of the momentary widths is

$$
\frac{\overline{\Delta\nu}}{\Delta\nu_0}=\frac1{2\pi}\int_{-\pi}^{\pi}\frac{d\psi}{1+C\cos\psi}.
$$

With $u=\tan(\psi/2)$, $d\psi=2du/(1+u^2)$ and $\cos\psi=(1-u^2)/(1+u^2)$, so

$$
\frac{\overline{\Delta\nu}}{\Delta\nu_0}=\frac1{2\pi}\int_{-\infty}^{\infty}\frac{2\,du}{(1+C)+(1-C)u^2}=\frac1{\sqrt{1-C^2}} .
$$

The mean exceeds one: an echo whose phase is left to drift broadens the line on average in this model. Yet most phases narrow it. The line is narrower than the solitary one when $\cos\psi>0$, and this range of $\psi$ covers a bare phase of $\pi+2C$, a fraction $1/2+C/\pi$ of the full turn. The mean is raised by the much broader lines near $\cos\psi=-1$. This is a mean of widths, not the width of a spectrum recorded during the drift.

## Worked example: a diode laser and a silicon guide

The following are rough typical values for a 1550 nm InP-based diode laser coupled to a silicon waveguide chip. The laser is 300 µm long, with group index 3.6 and power reflectivity 0.30 at both facets. Its internal loss is 10 cm⁻¹, its total output from both facets is 20 mW, and $\alpha=4$. A reflector lies 20 mm along a guide of group index 4.2. The total returned power is −55 dB, so $r_{\rm ext}=10^{-55/20}=1.778\times10^{-3}$.

The two times, each twice the length times the group index divided by $c$, are $\tau_L=7.205$ ps and $\tau=0.5604$ ns. Hence

$$
\kappa=\frac{0.70\times1.778\times10^{-3}}{\sqrt{0.30}\times7.205\times10^{-12}\ {\rm s}}=3.154\times10^8\ {\rm s^{-1}},
$$

$$
C=0.1768\times\sqrt{17}=0.729 .
$$

The mirror loss rate is $-2\ln(0.30)/\tau_L=3.342\times10^{11}$ s⁻¹. Adding the internal loss gives $1/\tau_p=4.175\times10^{11}$ s⁻¹. Output power divided by photon energy and mirror loss rate gives $S=4.67\times10^5$. With a spontaneous emission factor of 2, $R=2/\tau_p=8.35\times10^{11}$ s⁻¹, and

$$
\Delta\nu_0=\frac{8.35\times10^{11}\times17}{4\pi\times4.67\times10^5}\ {\rm s^{-1}}=2.42\ {\rm MHz}.
$$

The formula then gives:

| $\psi$ | factor | linewidth (MHz) |
|---:|---:|---:|
| 0° | 0.335 | 0.81 |
| 90° | 1.00 | 2.42 |
| 120° | 2.48 | 5.99 |
| 180° | 13.6 | 32.9 |

The largest frequency pull is $K/(2\pi)=207$ MHz. For a uniformly drifting phase, the mean width is $2.42/\sqrt{1-0.729^2}=3.5$ MHz.

To include the carriers, take $G_N=10^4$ s⁻¹ per carrier, $N_{\rm tr}=3\times10^7$ and $\tau_c=1$ ns. The nonlinear equations were stepped numerically with independent white carrier noise of strength $2(RS+N/\tau_c)$, over 300 runs of 50 ns. The slow phase noise, relative to the solitary laser driven by the same noise, gave factors 0.336, 1.01 and 2.53 at 0°, 90° and 120°. The last is 2.3 percent above the formula.

At 180° the line is most sensitive. Here $D\tau=13.6\times0.0085=0.12$, which is not very small beside $1-C=0.27$. The phase variance from the linearized equations with carriers, Fourier transformed numerically through the field correlation, gives 32.6 MHz instead of 32.9 MHz. That calculation contains the finite delay but not the nonlinearity of the echo, which matters more here. Stepping the nonlinear equations at 180° gives a factor of about 12.5 instead of 13.6, or 8 percent less. The reason is that the phase change during one delay has a variance of about 0.03. This lowers the mean of its cosine, and with it the effective $C$, by about 1.6 percent. Near 180° the small difference $1-C$ magnifies that change.

## Reading the example beside a real device

A laser with two plain facets can support several modes, while the model has only one. If a grating is used to select a single mode, $\kappa$ must be found from the grating's own response. Current noise and other technical noise are omitted, so the widths above are intrinsic ones. The model also treats the field as uniform along the cavity. With facets of reflectivity 0.30 it is not, and the resulting excess-noise (Petermann) factor of about 1.13 raises $\Delta\nu_0$ to about 2.7 MHz and the other widths in the same proportion.

Real gain also falls slightly with photon number at fixed $N$. This compression changes $g$ without the index change assumed in $\alpha g$, so the cancellation of gain is incomplete. With an assumed compression of 1 percent, the linearized equations at a noise frequency of 10 kHz raise the factor by 1.0 percent at 0° and lower it by 5.9 percent at 180°. The factor is taken here relative to a solitary laser with the same compression. Both changes correspond to lowering $C$ by about 1.1 percent. Compression in such a laser at this power can well be several percent. At 5 percent the factor rises by 4.9 percent at 0° and falls by 25 percent at 180°. The echo changes the threshold gain by at most 0.15 percent of the total loss rate.

The assumption of a fixed phase matters far more. For a rough silicon thermo-optic coefficient of $1.8\times10^{-4}$ K⁻¹, heating the whole guide at fixed $\omega_0$ changes the bare phase by

$$
\frac{2\pi\times2\times20\ {\rm mm}\times1.8\times10^{-4}\ {\rm K^{-1}}}{1550\ {\rm nm}}=29.2\ {\rm rad/K}.
$$

A change of 0.11 K turns it by $\pi$. Starting at $\psi=0$, this carries the width given by the formula from 0.81 MHz to 32.9 MHz, a factor of about 41. The laser's own frequency enters the bare phase too: a shift of $\omega_0/(2\pi)$ by $1/(2\tau)=0.89$ GHz also turns it by $\pi$. With a rough tuning of 0.1 nm/K, heating the laser alone changes the bare phase by about 44 rad/K, opposite in sign to heating the guide. Reliable narrowing by such an echo therefore requires control of its phase, through both the guide and the laser. If the phase is left free, the width stays close to its solitary value only when $C\ll1$.
